# Voltage recovery of a briefly shorted capacitor with one Debye branch

A parallel-plate capacitor of area $A$ and thickness $d$ contains a linear dielectric. Part of its polarization follows the field at once, and part follows with a delay. The displacement is

$$D(t)=\varepsilon_0\varepsilon_\infty E(t)+\varepsilon_0\Delta\varepsilon\int_{-\infty}^{t}\frac{e^{-(t-t')/\tau}}{\tau}\,E(t')\,dt'.$$

Here $\varepsilon_\infty$ is the relative permittivity that is prompt on the scale of $\tau$. It includes the electronic and fast ionic response, so it isn't the optical permittivity. The slow part adds $\Delta\varepsilon$, and the static value is $\varepsilon_s=\varepsilon_\infty+\Delta\varepsilon$. The field is uniform, with $V=Ed$, and leakage is absent until part (f).

The capacitor is held at $V_0$ for a time much longer than $\tau$. It is then shorted for a time $t_s$, and its terminals are opened at $t=0$.

### (a) The slow charge and its relaxation at constant voltage

Reduce the memory integral to a differential equation, identify an equivalent circuit, and find how the slow charge relaxes when the voltage is held constant.

*Solution.* Define the two capacitances

$$C_\infty=\frac{\varepsilon_0\varepsilon_\infty A}{d},\qquad C_1=\frac{\varepsilon_0\Delta\varepsilon A}{d}.$$

The charge on the positive plate is $Q=AD$. Multiplying the displacement by $A$ and writing $E=V/d$ gives

$$Q=C_\infty V+q,\qquad q(t)=\frac{C_1}{\tau}\int_{-\infty}^{t}e^{-(t-t')/\tau}V(t')\,dt'.$$

The time $t$ enters $q$ twice. Differentiating the upper limit gives the integrand at $t'=t$, which is $C_1V(t)/\tau$. Differentiating the exponential gives $-q/\tau$. Hence

$$\tau\frac{dq}{dt}=C_1V-q. \qquad (1)$$

A capacitor $C_1$ in series with a resistor $R_1$ obeys $V=R_1\,dq/dt+q/C_1$. Multiplication by $C_1$ reproduces (1) if $\tau=R_1C_1$. The dielectric therefore behaves at its terminals as $C_\infty$ in parallel with this series branch. The resistor represents the loss in the delayed polarization. It is not a path for steady current, because $C_1$ blocks it.

If $V$ is constant, then $d(C_1V)/dt=0$, and (1) becomes

$$\frac{d}{dt}(q-C_1V)=-\frac{q-C_1V}{\tau}.$$

The distance from equilibrium decays as $e^{-t/\tau}$. Thus $\tau$ is the relaxation time at constant voltage, whatever the value of that voltage. A short is the special case $V=0$.

### (b) What the short removes

Find the charge left on the plates when the short is opened. What must be true of $t_s$ and of the resistance $R_s$ of the short?

*Solution.* After the long charging period $dq/dt=0$, so (1) gives $q=C_1V_0$. The prompt capacitance carries $C_\infty V_0$ as well.

The short discharges $C_\infty$ in a time of order $R_sC_\infty$. If $t_s\gg R_sC_\infty$, this charge has gone. The slow branch still drives a current through the short, and the voltage this leaves is small only if $R_s\ll R_1$, that is, $R_sC_1\ll\tau$. The prompt discharge must also be fast compared with $\tau$. Both requirements are met if $R_s(C_\infty+C_1)\ll\tau$, and $V$ is then practically zero for nearly the whole short. The slow charge then obeys $\tau\,dq/dt=-q$, and at the end of the short

$$q_s=C_1V_0e^{-t_s/\tau}. \qquad (2)$$

Since $V=0$, the terminal charge is $Q=q_s$. The plates of a shorted capacitor are therefore not free of charge. They carry the charge that balances the remaining polarization, and the field between them vanishes because the two cancel.

A brief short through such a small resistance satisfies

$$R_sC_\infty\ll t_s\ll\tau.$$

The first inequality empties the prompt capacitance. The second leaves the slow charge almost intact, with $e^{-t_s/\tau}\approx1-t_s/\tau$. Equation (2) doesn't need the second, but it needs $R_s(C_\infty+C_1)\ll\tau$ as well as the first. For a long short it also needs $t_sR_sC_1\ll\tau^2$, because $R_s$ lengthens the decay time to about $\tau+R_sC_1$ and the relative error accumulates. If $t_s\gg\tau$, the slow charge is lost too, and nothing remains to drive a recovery.

A real short has a small voltage across it, because the slow charge keeps discharging through it. The current is about $q/\tau$ when $R_s\ll R_1$, so the voltage left at opening is about $R_sq_s/\tau$.

### (c) The voltage after opening

Find $V(t)$ for $t>0$.

*Solution.* No charge can cross open terminals. The total therefore stays at $Q=q_s$, while charge may still pass from the slow branch to the prompt capacitance:

$$q_s=C_\infty V+q\quad\Longrightarrow\quad V=\frac{q_s-q}{C_\infty}. \qquad (3)$$

Insert this voltage into (1) and collect the terms in $q$:

$$\tau\frac{dq}{dt}=\frac{C_1}{C_\infty}(q_s-q)-q
=\frac{C_1}{C_\infty}q_s-\frac{C_\infty+C_1}{C_\infty}\,q.$$

The right side vanishes at

$$q_*=\frac{C_1}{C_\infty+C_1}\,q_s .$$

Measured from this point, the equation is

$$\frac{d}{dt}(q-q_*)=-\frac{q-q_*}{\tau_{\rm oc}},\qquad
\tau_{\rm oc}=\tau\frac{C_\infty}{C_\infty+C_1}=\tau\frac{\varepsilon_\infty}{\varepsilon_s}. \qquad (4)$$

The slow charge cannot jump, since a jump would need an infinite current through $R_1$. Hence $q(0)=q_s$ and

$$q-q_*=(q_s-q_*)e^{-t/\tau_{\rm oc}}.$$

Subtracting both sides from $q_s-q_*$ gives

$$q_s-q=(q_s-q_*)\left(1-e^{-t/\tau_{\rm oc}}\right),\qquad
q_s-q_*=\frac{C_\infty}{C_\infty+C_1}q_s.$$

Division by $C_\infty$, as (3) requires, and use of (2) yield

$$V(t)=V_0\,\frac{C_1}{C_\infty+C_1}\,e^{-t_s/\tau}\left(1-e^{-t/\tau_{\rm oc}}\right). \qquad (5)$$

The voltage starts from zero and returns with the sign of the original charging voltage. Its settled value is $q_s/(C_\infty+C_1)$: the charge left by the short, shared between both capacitances at a common voltage. In terms of permittivities, the prefactor is $\Delta\varepsilon/\varepsilon_s$.

If the recovered capacitor is shorted again in the same way, its slow charge starts from $C_1V_{\rm set}$, where $V_{\rm set}$ is the first settled voltage. The derivation then repeats with $V_0$ replaced by $V_{\rm set}$. Each further cycle, with full settling between shorts, multiplies the voltage by the same factor $(\Delta\varepsilon/\varepsilon_s)e^{-t_s/\tau}$.

### (d) Why recovery is faster

Compare the recovery with relaxation at constant voltage in the same dielectric at the same temperature. Explain the difference physically and examine its limits.

*Solution.* From (4),

$$\frac{\tau}{\tau_{\rm oc}}=1+\frac{C_1}{C_\infty}=1+\frac{\Delta\varepsilon}{\varepsilon_\infty}>1. \qquad (6)$$

At any $t>0$ a larger fraction of the change has been completed at open circuit than at constant voltage. The statement concerns time constants and completed fractions. It doesn't say that the recovered voltage is large.

The cause can be read from the slow charge. At the moment of opening $V=0$, so (1) gives $dq/dt=-q_s/\tau$, the same rate as if the short had remained. The two cases differ in their targets. Under a continued short, $q$ must fall to zero, a distance $q_s$. At open circuit the released charge stays on the plates and builds a voltage that supports the remaining polarization. The charge then falls only to $q_*$, a distance $q_sC_\infty/(C_\infty+C_1)$. For an exponential approach, the time constant is the distance divided by the initial rate:

$$\tau_{\rm oc}=\frac{q_sC_\infty/(C_\infty+C_1)}{q_s/\tau}=\tau\frac{C_\infty}{C_\infty+C_1}.$$

Recovery is faster because it ends sooner, not because it starts faster. A circuit calculation with $C_1/C_\infty=2$ tests both halves of this argument. Over the first $10^{-4}\tau$, the ratio of the charge lost at open circuit to that lost under a short is 0.9999. The ratio of the full distances is 0.3333, as $1/(1+2)$ requires.

The circuit gives the same result in another way. A voltage source fixes the voltage on $C_\infty$, so $R_1$ sees $C_1$ alone. At open circuit, $R_1$ sees $C_1$ and $C_\infty$ in series, whose capacitance is smaller than either:

$$\tau_{\rm oc}=R_1\frac{C_1C_\infty}{C_1+C_\infty}.$$

For weak slow polarization, $\Delta\varepsilon\ll\varepsilon_\infty$, the two times nearly coincide and the recovered voltage is small. For strong slow polarization, $\Delta\varepsilon\gg\varepsilon_\infty$, the recovery time tends to $R_1C_\infty$ and the settled voltage to $V_0e^{-t_s/\tau}$. A brief short then hardly lowers the final voltage. The same ratio $C_1/C_\infty$ governs the size of the recovery and its gain in speed.

### (e) Other writes, added capacitance and several branches

Extend the result to a write pulse of voltage $V_w$ and duration $t_s$ in place of the short, to a parallel capacitance $C_p$, and to several Debye branches.

*Solution.* For the write pulse, subtract the equilibrium state $V=V_w$, $q=C_1V_w$ from the actual state. Equation (1) and $Q=C_\infty V+q$ are linear, so the differences obey the same equations. The difference in voltage is $V_0-V_w$ before the pulse and zero during it, which is the problem already solved. Therefore

$$V(t)=V_w+(V_0-V_w)\frac{C_1}{C_\infty+C_1}e^{-t_s/\tau}\left(1-e^{-t/\tau_{\rm oc}}\right). \qquad (7)$$

A write from $+V_0$ to $-V_0$ produces twice the drift of a short of equal duration, directed back towards the old state.

Equation (7) was tested against a direct numerical solution of the memory integral at fixed displacement, in which $\tau_{\rm oc}$ isn't used. The cases were $(\varepsilon_\infty,\Delta\varepsilon)=(36,2)$ and $(10,30)$ with shorts of $0.02\tau$ and $0.3\tau$, and $(5,4)$ with a reversed write of $0.29\tau$. The largest difference was $2.7\times10^{-6}$ of the voltage change reached at the end of the calculation.

An ideal parallel capacitance $C_p$ is also emptied by the short and also receives charge afterwards. The terminal charge becomes $(C_\infty+C_p)V+q$, so $C_\infty$ is replaced by $C_\infty+C_p$ in the solution. The settled voltage falls, and $\tau_{\rm oc}$ moves towards $\tau$. In the limit of large $C_p$ the terminal voltage barely moves, and constant-voltage relaxation returns.

For several branches with distinct times, each slow charge obeys $\tau_i\,dq_i/dt=C_iV-q_i$. Let deviations from the settled state vary as $e^{-\lambda t}$ at fixed total charge. Then

$$(1-\lambda\tau_i)\,\delta q_i=C_i\,\delta V,\qquad C_\infty\,\delta V+\sum_i\delta q_i=0.$$

A mode with $\delta V=0$ could involve just one branch, and the second equation would make its charge vanish. So $\delta V\neq0$, and elimination of the charges gives

$$f(\lambda)=C_\infty+\sum_i\frac{C_i}{1-\lambda\tau_i}=0. \qquad (8)$$

The derivative $\sum_iC_i\tau_i/(1-\lambda\tau_i)^2$ is positive. Between neighbouring poles $1/\tau_i$, $f$ therefore rises from $-\infty$ to $+\infty$ and crosses zero once. Above the highest pole it rises from $-\infty$ to $C_\infty$ and crosses once more. This accounts for all the modes, one per branch. In order of size, each open-circuit rate lies above the corresponding constant-voltage rate and below the next one. The one-branch ordering thus survives for the set of rates. It doesn't mean that a dielectric with a broad spread recovers faster than a different dielectric with a single $\tau$.

### (f) A DRAM storage capacitor

Evaluate the result for a 6.0 nm film of area 0.20 µm² with $\varepsilon_\infty=36$, $\Delta\varepsilon=2$, $\tau=1$ µs, $V_0=0.50$ V, $t_s=20$ ns and a temperature of 300 K. Judge which neglected effects matter.

*Solution.* These round parameters lie in the rough regime of a DRAM cell with a high-permittivity oxide. The capacitances are

$$C_\infty=\frac{\varepsilon_0(36)(0.20\ \mu{\rm m}^2)}{6.0\ {\rm nm}}=10.625\ {\rm fF},\qquad
C_1=\frac{2}{36}C_\infty=0.5903\ {\rm fF}.$$

While charged, the film carries a field of 0.833 MV/cm and a slow polarization of 0.148 µC/cm². The short leaves the fraction $e^{-0.02}=0.9802$ of the slow charge:

$$q_s=(0.5903\ {\rm fF})(0.50\ {\rm V})(0.9802)=0.2893\ {\rm fC}.$$

The total capacitance is 11.215 fF, so the settled voltage is

$$V_{\rm set}=\frac{0.2893\ {\rm fC}}{11.215\ {\rm fF}}=25.8\ {\rm mV},$$

or 5.2 % of the charging voltage. The recovery time is

$$\tau_{\rm oc}=(1000\ {\rm ns})\frac{36}{38}=947\ {\rm ns}.$$

The rate is higher than at constant voltage by the factor 1.056. The voltage reaches 2.6 mV after 0.1 µs, 16.8 mV after 1 µs and 24.7 mV after 3 µs. The value at 1 µs is 65 % of the settled voltage, whereas constant-voltage relaxation would be 63 % complete. In this weakly relaxing film the gain in speed is real but small.

A DRAM plate is commonly held near half the array supply, and the two stored states lie on either side of it. A change of stored state is then closer to a reversed write than to a short. For a 20 ns write from $+0.50$ V to $-0.50$ V, (7) gives a drift of 51.6 mV towards zero, about 10 % of the written magnitude. This assumes that the earlier state had been held at $+0.50$ V for many $\tau$. The access transistor isolates the node after the write, so the open-circuit time applies.

The short itself is nearly ideal. With a rough path resistance of 20 kΩ, the prompt discharge time is 0.213 ns, about a hundredth of $t_s$. The voltage left at opening is 5.8 µV, in agreement with $R_sq_s/\tau$.

A single relaxation time is a strong simplification for real oxides. Slow polarization in such films usually extends over many decades of time, so both $\Delta\varepsilon$ and $\tau$ depend on the film and on the time window; here they are model choices. Spreading the same $C_1$ equally over 17 branches, with relaxation times evenly spaced on a logarithmic scale from 10 ns to 100 µs, lowers the settled voltage to 22.1 mV, or by 14 %, because the short discharges the fastest branches. The time to reach 63.2 % of the settled value grows to 3.4 µs. These figures depend on the discretization and the window. With 161 branches over the same range they become 22.6 mV and 2.9 µs. A range of 1 ns to 1 ms at the original four branches per decade gives 19.3 mV (25 % lower) and 14 µs. The single-branch model thus gives a fair size for the settled voltage for this four-decade window, a worse one for wider windows, and a poor time course.

The other corrections, each taken alone with rough inputs, are as follows.

- A parasitic capacitance of 0.5 fF lowers the settled voltage to 24.7 mV and raises the recovery time to 950 ns.
- At 358 K, with $\Delta\varepsilon$ held fixed, an activation energy of 0.3 eV shortens $\tau$ to 153 ns. The same 20 ns short then removes more slow charge, and the settled voltage falls to 23.1 mV.
- The thermal rms voltage $\sqrt{k_BT/C_\infty}$ is 0.62 mV at 300 K. A single recovery is therefore well above the noise, but its voltage isn't sharp to the last digit quoted.
- A node leakage of 1 fA shifts the voltage by about 0.4 µV during five recovery times, but by 5.7 mV during a 64 ms hold. It can be ignored during the recovery, not over the whole hold.
- Leakage through the dielectric, including any tunnelling, is taken as ohmic with $10^{-7}$ A/cm² at $V_0$. It removes 0.23 % of the recovered voltage in 64 ms.
- A quadratic change of permittivity of 0.01 per V² amounts to 0.25 % at $V_0$. Suppose it is an increase and lies in the prompt part. If it refers to the ratio $D/\varepsilon_0E$, the slope $dD/dE$ changes three times as much, and the drift after the reversed write falls by about 0.6 %. If it refers to the small-signal capacitance $dQ/dV$, the drift falls by about 0.2 %. A decrease raises the drift by similar amounts. The charging field is about a fifth of a rough breakdown field of 4 MV/cm.

A longer write reduces the later drift through $e^{-t_s/\tau}$, but to halve it the write must last $\tau\ln2$ longer. This rule holds for one branch at fixed temperature and fixed voltages. With a broad spread, the slowest branches keep their memory of the old state through a write that is long enough to erase the fast ones. The numerical output lists the main values used here.

## Table of computed values

```
Film thickness: 6.0 nm; area: 0.20 um2
Prompt permittivity: 36; slow part: 2 (relative)
Charging voltage: 0.50 V; temperature: 300 K
Short duration: 20 ns
Field while charged: 0.833 MV/cm
Prompt capacitance: 10.625 fF
Slow capacitance: 0.5903 fF
Total capacitance: 11.215 fF
Slow polarization at full charge: 0.1476 uC/cm2
Fraction of slow charge left by short: 0.9802
Slow charge left by short: 0.2893 fC
Settled recovered voltage: 25.79 mV
Recovered fraction of charging voltage: 5.16 %
Constant-voltage relaxation time: 1000.0 ns
Open-circuit recovery time: 947.4 ns
Measured in circuit, constant voltage: 1000.0 ns
Measured in circuit, open: 947.4 ns
Rate ratio, open to constant voltage: 1.0556
Recovered voltage at 0.1 us: 2.58 mV
Recovered voltage at 0.5 us: 10.58 mV
Recovered voltage at 1.0 us: 16.82 mV
Recovered voltage at 3.0 us: 24.71 mV
Drift after write from +V0 to -V0: 51.59 mV
Memory integral, worst relative difference: 2.7e-06
Strong test case: slow/prompt capacitance = 2
  initial rate, open/short: 0.9999
  distance of slow charge, open/short: 0.3333
Short resistance (rough): 20 kohm
  prompt discharge time: 0.213 ns
  voltage left at opening: 5.79 uV
Parasitic capacitance (rough): 0.5 fF
  settled voltage: 24.69 mV; time: 949.6 ns
Spread of times: 10 ns to 100 us
  number of branches: 17
  settled voltage: 22.13 mV
  time to 63.2 % of settled voltage: 3.36 us
Hot device: 358 K; activation (rough): 0.3 eV
  relaxation time: 152.6 ns
  settled voltage: 23.08 mV
Thermal rms voltage: 0.624 mV
Hold time: 64 ms
Dielectric leakage (rough): 1.0e-07 A/cm2 at V0
  loss of recovered voltage in hold: 0.23 %
Node leakage (rough): 1.0 fA
  voltage shift in hold: 5.71 mV
  shift in five recovery times: 0.42 uV
Quadratic permittivity change (rough): 0.01 per V2
  change at V0: 0.25 %
Breakdown field (rough): 4 MV/cm
  charging field / breakdown field: 0.208
```
